# When does a double tunnel junction show a Coulomb staircase?: a numerical check

```python
"""Coulomb staircase of a double tunnel junction from the master equation.

Island with n excess electrons; electrode 1 at potential V > 0 behind
junction (R1, C1), electrode 2 grounded behind junction (R2, C2).
Cs = C1 + C2, x = C1 V/e, y = C2 V/e, N = floor(x+1/2), M = floor(y+1/2).
Result under test: at zero temperature
  (R1+R2) I = V - e/Cs + (e/Cs)[(N+1/2-x) p(N) + (M+1/2-y) p(-M)],
which becomes a staircase of period e/C1 only for R1 >> R2 (period e/C2 for
R2 >> R1), while equal resistances give a curve without sharp steps.
The reference side is the full rate matrix, with energies obtained from the
field energy of the capacitors and the work of the voltage source.
"""
import numpy as np
from scipy.constants import e, h, k
from scipy.integrate import quad
from scipy.signal import find_peaks
from scipy.special import expit, exprel

STATES = np.arange(-14, 15)
aF, MOhm, mV, pA = 1e-18, 1e6, 1e-3, 1e-12


def energy_change(V, C1, C2, junction, dn):
    """Field energy change minus source work for n -> n + dn, all states."""
    def field(n):
        phi = (C1 * V - n * e) / (C1 + C2)
        return C1 * (V - phi)**2 / 2 + C2 * phi**2 / 2, C1 * (V - phi)
    u_old, q_old = field(STATES)
    u_new, q_new = field(STATES + dn)
    tunnelled = e * dn if junction == 1 else 0.0  # charge put on electrode 1
    return u_new - u_old - V * (q_new - q_old - tunnelled)


def tunnel_rate(dF, R, T):
    if T == 0:
        return np.maximum(-dF, 0) / (e**2 * R)
    return k * T / exprel(dF / (k * T)) / (e**2 * R)


def master(V, C1, C2, R1, R2, T=0):
    """Stationary probabilities and the currents through both junctions."""
    up1, down1 = [tunnel_rate(energy_change(V, C1, C2, 1, d), R1, T)
                  for d in (1, -1)]
    up2, down2 = [tunnel_rate(energy_change(V, C1, C2, 2, d), R2, T)
                  for d in (1, -1)]
    up, down = (up1 + up2)[:-1], (down1 + down2)[1:]
    matrix = np.diag(up, -1) + np.diag(down, 1)
    matrix -= np.diag(matrix.sum(axis=0))
    matrix /= np.abs(matrix).max()
    matrix[-1] = 1.0
    rhs = np.zeros(len(STATES))
    rhs[-1] = 1.0
    p = np.linalg.solve(matrix, rhs)
    return p, e * np.sum((down1 - up1) * p), e * np.sum((up2 - down2) * p)


def current(V, *device, T=0):
    return master(V, *device, T=T)[1]


def edges(V, C1, C2):
    x, y = C1 * V / e, C2 * V / e
    return x, y, int(np.floor(x + 0.5)), int(np.floor(y + 0.5))


def product_distribution(V, C1, C2, R1, R2):
    x, y, N, M = edges(V, C1, C2)
    n = np.arange(-M, N)
    ratios = R1 / R2 * (x - n - 0.5) / (y + n + 0.5)
    weights = np.concatenate(([1.0], np.cumprod(ratios)))
    p = np.zeros(len(STATES))
    p[14 - M:14 + N + 1] = weights / weights.sum()
    return p


def edge_term(V, C1, C2, p):
    x, y, N, M = edges(V, C1, C2)
    return (N + 0.5 - x) * p[14 + N] + (M + 0.5 - y) * p[14 - M]


def riser_share(step, C1, C2, R1, R2, T=0):
    """Largest share of one period's current gain within a tenth of it."""
    V = np.linspace(step - 1, step, 101) * e / C1
    I = np.array([current(v, C1, C2, R1, R2, T=T) for v in V])
    return np.max(I[10:] - I[:-10]) / (I[-1] - I[0])


# Tunnelling rate against the integral over occupied and empty levels
for gain in (-3.0, 0.5, 4.0):  # released energy in units of kT
    integral = quad(lambda s: expit(-s) * expit(s + gain), -50, 50,
                    limit=200)[0]
    formula = tunnel_rate(-gain * k * 4.0, MOhm, 4.0) * e**2 * MOhm / (k * 4.0)
    assert abs(integral / formula - 1) < 1e-6

# Product distribution and current identity on random devices
rng = np.random.default_rng(3)
worst_p = worst_I = 0.0
for _ in range(200):
    C1, C2 = rng.uniform(0.3, 2.0, 2) * aF
    R1, R2 = 10**rng.uniform(0, 2.5, 2) * MOhm
    V = rng.uniform(0.05, 5.0) * e / max(C1, C2)
    p, I1, I2 = master(V, C1, C2, R1, R2)
    unit = e / (C1 + C2)
    worst_p = max(worst_p, np.abs(p - product_distribution(
        V, C1, C2, R1, R2)).max())
    line = V - unit + unit * edge_term(V, C1, C2, p)
    worst_I = max(worst_I, abs((R1 + R2) * I1 - line) / unit,
                  abs((R1 + R2) * I2 - line) / unit)
assert worst_p < 1e-9 and worst_I < 1e-8

# Limit of a very resistive junction 1, away from the thresholds
for ratio_C in (0.2, 1.0, 3.0):
    C1, C2, R1, R2 = aF, ratio_C * aF, 1e6 * MOhm, MOhm
    for x in (0.1, 0.3, 0.6, 1.2, 1.45, 1.55, 2.3, 2.7, 3.4):
        N = np.floor(x + 0.5)
        limit = max(ratio_C * x + N - 0.5, 0)
        got = current(x * e / C1, C1, C2, R1, R2) * R1 * (C1 + C2) / e
        assert abs(got - limit) < 2e-3  # corrections are of order R2/R1

# Half-rise distance: the two highest states are equally likely
for N, r, c in ((1, 20, 0.5), (2, 100, 1.0), (3, 50, 0.3)):
    d = (1 + c) * (N - 0.5) / (r - c)
    assert d < 1
    p = master((N - 0.5 + d) * e / aF, aF, c * aF, r * MOhm, MOhm)[0]
    assert abs(p[14 + N] / p[13 + N] - 1) < 1e-8

# Equal junctions: closed smooth current between first and second threshold
for x in (0.55, 0.8, 1.0, 1.3, 1.49):
    got = current(x * e / aF, aF, aF, MOhm, MOhm) * MOhm * 2 * aF / e
    assert abs(got - 2 * (x**2 - 0.25) / (3 * x - 0.5)) < 1e-9


# Step period read off the conductance peaks, unequal capacitances
def measured_period(R1, R2):
    V = np.arange(0.0, 500.25, 0.5) * mV
    slope = np.diff([current(v, 2 * aF, aF, R1, R2) for v in V])
    peaks = find_peaks(slope, height=5 * np.median(slope))[0]
    assert len(peaks) >= 3
    gaps = np.diff(V[peaks])
    assert np.ptp(gaps) < 1.6 * mV  # voltage grid of 0.5 mV
    return gaps.mean(), len(peaks)


period_1, count_1 = measured_period(1000 * MOhm, MOhm)
period_2, count_2 = measured_period(MOhm, 1000 * MOhm)
assert abs(period_1 - e / (2 * aF)) < 1 * mV
assert abs(period_2 - e / aF) < 1 * mV

# Worked example
C = aF
dev_A = (C, C, 1000 * MOhm, MOhm)
dev_B = (C, C, 500.5 * MOhm, 500.5 * MOhm)
print(f"h/e^2 = {h / e**2 / 1e3:.2f} kOhm")
print(f"C1 = C2 = {C / aF:.1f} aF")
print(f"A: R1 = {dev_A[2] / MOhm:.1f} MOhm, R2 = {dev_A[3] / MOhm:.1f} MOhm")
print(f"B: R1 = R2 = {dev_B[2] / MOhm:.1f} MOhm")
print(f"period e/C = {e / C / mV:.2f} mV")
print(f"offset e/Cs = {e / (2 * C) / mV:.2f} mV")
print(f"energy unit e^2/Cs = {e / (2 * C) / mV:.2f} meV")
print(f"A: ideal jump e/(R1 Cs) = {e / (dev_A[2] * 2 * C) / pA:.2f} pA")
for N in (1, 2, 3):
    d = 2 * (N - 0.5) / (1000 - 1)
    print(f"threshold {N}: {(N - 0.5) * e / C / mV:.2f} mV; "
          f"A: half-rise distance {d * e / C / mV:.3f} mV")
print("T = 0 currents in pA: V (mV), A, A ideal limit, B")
for volt in (70, 90, 160, 230, 250, 320, 390, 410):
    V = volt * mV
    x, y, N, M = edges(V, C, C)
    ideal = max(y + N - 0.5, 0) * e / (dev_A[2] * 2 * C)
    print(f"  {volt:4d} {current(V, *dev_A) / pA + 0.0:9.2f} {ideal / pA:9.2f}"
          f" {current(V, *dev_B) / pA + 0.0:9.2f}")
V = 250 * mV
print(f"at 250 mV: x = y = {C * V / e:.4f}")
for name, dev in (("A", dev_A), ("B", dev_B)):
    p = master(V, *dev)[0]
    text = " ".join(f"{abs(q):.5f}" for q in p[12:17])
    print(f"{name}: p(-2..2) = {text}")
    print(f"{name}: edge bracket at 250 mV = {edge_term(V, C, C, p):.4f}")

slopes = np.diff([current(x * e / C, *dev_B)
                  for x in np.linspace(1, 2, 101)]) / (0.01 * e / C)
print(f"B: dI/dV from V = e/C to 2e/C: min {slopes.min() * 1e9:.3f} nS, "
      f"max {slopes.max() * 1e9:.3f} nS")

print("share of gain in steepest tenth of period, threshold 2, C1 = C2:")
shares = []
for r in (1, 3, 10, 30, 100, 1000):
    R2 = 1001 * MOhm / (1 + r)
    shares.append(riser_share(2, C, C, r * R2, R2))
    print(f"  R1/R2 = {r:4d}: {shares[-1]:.3f}")
ideal_share = (1 + 0.1) / 2
print(f"  ideal staircase: {ideal_share:.3f}; straight line: {0.1:.3f}")
assert np.all(np.diff(shares) > 0)
assert shares[0] < 0.13 and abs(shares[-1] - ideal_share) < 0.03

print("same share, R1/R2 = 30, C1 = C2, by threshold number:")
by_step = [riser_share(s, C, C, 30 * MOhm, MOhm) for s in (2, 5, 10)]
print("  " + ", ".join(f"{s}: {f:.3f}" for s, f in zip((2, 5, 10), by_step)))
assert by_step[0] > by_step[1] > by_step[2]

print("same share, threshold 2, by C2/C1, for R1/R2 = 1 and 1000:")
for c in (0.01, 0.1, 0.3, 1.0):
    equal = riser_share(2, C, c * C, MOhm, MOhm)
    unequal = riser_share(2, C, c * C, 1000 * MOhm, MOhm)
    assert equal < 0.2
    assert abs(unequal - (1 + 0.1 * c) / (1 + c)) < 0.05
    print(f"  C2/C1 = {c:.2f}: {equal:.3f}, {unequal:.3f}")

cold, warm = [riser_share(2, *dev_A, T=T) for T in (4.0, 300.0)]
assert cold > 0.5 and warm < 0.12
for T, f in ((4.0, cold), (300.0, warm)):
    print(f"A at {T:.0f} K: kT/(e^2/Cs) = {k * T * 2 * C / e**2:.4f}, "
          f"share {f:.3f}")

print("period from conductance peaks, C1 = 2 aF, C2 = 1 aF:")
print(f"  R1/R2 = 1000: {period_1 / mV:.1f} mV ({count_1} peaks), "
      f"e/C1 = {e / (2 * aF) / mV:.2f} mV")
print(f"  R2/R1 = 1000: {period_2 / mV:.1f} mV ({count_2} peaks), "
      f"e/C2 = {e / aF / mV:.2f} mV")
print("checks complete")
```

It prints:

```
h/e^2 = 25.81 kOhm
C1 = C2 = 1.0 aF
A: R1 = 1000.0 MOhm, R2 = 1.0 MOhm
B: R1 = R2 = 500.5 MOhm
period e/C = 160.22 mV
offset e/Cs = 80.11 mV
energy unit e^2/Cs = 80.11 meV
A: ideal jump e/(R1 Cs) = 80.11 pA
threshold 1: 80.11 mV; A: half-rise distance 0.160 mV
threshold 2: 240.33 mV; A: half-rise distance 0.481 mV
threshold 3: 400.54 mV; A: half-rise distance 0.802 mV
T = 0 currents in pA: V (mV), A, A ideal limit, B
    70      0.00      0.00      0.00
    90     83.70     85.05     17.70
   160    119.81    120.05     95.84
   230    154.89    155.05    152.28
   250    241.28    245.16    170.47
   320    279.60    280.16    242.55
   390    314.83    315.16    310.21
   410    398.90    405.27    329.68
at 250 mV: x = y = 1.5604
A: p(-2..2) = 0.00000 0.00000 0.00009 0.04824 0.95167
A: edge bracket at 250 mV = 0.8942
B: p(-2..2) = 0.00495 0.25110 0.48790 0.25110 0.00495
B: edge bracket at 250 mV = 0.0093
B: dI/dV from V = e/C to 2e/C: min 0.750 nS, max 1.081 nS
share of gain in steepest tenth of period, threshold 2, C1 = C2:
  R1/R2 =    1: 0.117
  R1/R2 =    3: 0.135
  R1/R2 =   10: 0.207
  R1/R2 =   30: 0.323
  R1/R2 =  100: 0.446
  R1/R2 = 1000: 0.537
  ideal staircase: 0.550; straight line: 0.100
same share, R1/R2 = 30, C1 = C2, by threshold number:
  2: 0.323, 5: 0.196, 10: 0.139
same share, threshold 2, by C2/C1, for R1/R2 = 1 and 1000:
  C2/C1 = 0.01: 0.172, 0.979
  C2/C1 = 0.10: 0.156, 0.906
  C2/C1 = 0.30: 0.141, 0.780
  C2/C1 = 1.00: 0.117, 0.537
A at 4 K: kT/(e^2/Cs) = 0.0043, share 0.531
A at 300 K: kT/(e^2/Cs) = 0.3227, share 0.103
period from conductance peaks, C1 = 2 aF, C2 = 1 aF:
  R1/R2 = 1000: 80.1 mV (6 peaks), e/C1 = 80.11 mV
  R2/R1 = 1000: 160.2 mV (3 peaks), e/C2 = 160.22 mV
checks complete
```
